Conservation of Bound Charge in a Finite-Volume Poisson Solver for Nitrides

**1. One interface and two cells**

Let a layer A lie on a layer B, with polarisations P_A and P_B along z, the depth measured from the gate into the substrate. Polarisation charge has density −dP/dz, so an abrupt interface carries the sheet charge

σ = P_A − P_B.

Divide the depth into cells and give each cell the charge entering through its left face minus that leaving through its right face, counted with P. If the interface lies inside a cell, that cell has P_A on its left face and P_B on its right, and receives P_A − P_B. Every other cell receives zero. The cell widths do not appear.

Now let the interface fall on a face, and give that face some value P_f. The cell on its left receives P_A − P_f, the cell on its right P_f − P_B. The sum is again P_A − P_B, whatever P_f is. If instead each cell used the value of its own material on the shared face, the charges would be P_A − P_A and P_B − P_B, and the interface charge would be lost. Conservation thus needs a single value per face, but does not say which value. The potential decides that.

**2. The cell balance and the face law**

The nodes are z_0 < z_1 < … < z_N. Element j extends from z_j to z_{j+1} and has width h_j. Cell i surrounds node i and ends at the midpoints of elements i−1 and i, so each element contains one face. Quantities with index j belong to the element and its face; φ_i is a nodal potential, fixed at both ends. The conventions are

D = εE + P,  E = −dφ/dz,  dD/dz = ρ,

where ρ is free charge and P contains the spontaneous and piezoelectric parts, but not the dielectric response. All quantities vary with z alone.

Integrating Gauss's law over cell i gives

D_i − D_{i−1} = Q_i,  (1)

with Q_i the free charge of the cell per area. To express D_j by potentials, suppose first that element j contains no free charge. Then D is constant in it, while E = (D_j − P)/ε may jump. Integrating E over the element,

φ_j − φ_{j+1} = D_j ∫dz/ε − ∫P dz/ε.

Solving for D_j gives

D_j = ε_j(φ_j − φ_{j+1})/h_j + P_j,  (2)

ε_j = h_j / ∫dz/ε,  P_j = (∫P dz/ε) / (∫dz/ε).  (3)

The face permittivity is a harmonic mean, and the face polarisation is weighted by 1/ε. In an element within one material both reduce to the material values.

Equation (2) is an integral of the field equation without approximation. Without free charge the true nodal potentials therefore satisfy (1) and (2). The linear system has one solution, as shown in section 6, so it returns the true potentials at the nodes, even for an interface between nodes.

**3. Total bound charge**

Total bound charge also includes the dielectric response. The total polarisation at a face is

T_j = D_j − ε0 E_j,  E_j = (φ_j − φ_{j+1})/h_j.

By (2) this equals P_j + (ε_j − ε0)E_j. The bound charge of cell i is B_i = T_{i−1} − T_i. Summed over the interior cells, every T_j except the first and last occurs once with each sign:

Σ B_i = T_0 − T_{N−1}.  (4)

This is an identity in exact arithmetic for any widths and any single-valued face data; floating-point sums add rounding. The contacts complete the balance. If polarisation is zero outside, the end cells carry −T_0 and +T_{N−1}, and the whole body has zero bound charge.

Equation (4) equals the physical charge between the end faces if T_0 and T_{N−1} are right. With fixed end potentials these depend on the fields, and hence on the face averages. The fixed part P_0 − P_{N−1} is right whenever each end element lies in one material; the response part needs an accurate solution.

The position of the charge can also be examined. E_j is the mean field of its element and D_j is constant there, so T_j is the mean of the true total polarisation T(z). Regrouping the first moment by faces gives

Σ z_i(T_{i−1} − T_i) = z_1T_0 − z_{N−1}T_{N−1} + Σ h_jT_j,

where the last sum runs over elements 1 to N−2. Since h_jT_j = ∫T dz over element j, that sum is the integral of T from z_1 to z_{N−1}. If the end elements are uniform, integration by parts turns the right side into −∫z(dT/dz)dz, the true first moment. Without free charge and with uniform end elements, therefore, the total and the first moment are preserved, and with them the centroid whenever the total is not zero.

For one interface at fraction θ of element k, T_k = θT_A + (1−θ)T_B. Node k receives T_A − T_k = (1−θ)(T_A − T_B), and node k+1 receives θ(T_A − T_B). Their centroid is (1−θ)z_k + θz_{k+1} = z_k + θh_k, the position of the interface.

These statements were tested in rational arithmetic on 25 random meshes of a three-layer stack with relative permittivities 8.5, 10 and 15. Nodal potentials, total bound charge and first moment agreed with the layered solution by strict equality.

**4. A face average that conserves but misplaces potential**

Suppose that an element cut at fraction θ is given thickness averages, ε̄ = θε_A + (1−θ)ε_B and likewise P̄. The fixed charge still telescopes. At a given D, let E_A and E_B be the true fields. The true drop is h[θE_A + (1−θ)E_B], whereas the averaged law gives

h(D − P̄)/ε̄ = h[θε_A E_A + (1−θ)ε_B E_B]/ε̄,

because D − P_A = ε_A E_A, and similarly for B. Apart from the common factor h, the coefficient of E_A in the true drop minus the averaged one is θ(1 − ε_A/ε̄) = θ(1−θ)(ε_B − ε_A)/ε̄. That of E_B has the opposite sign. Hence

δ = hθ(1−θ)(ε_B − ε_A)(E_A − E_B)/ε̄.  (5)

The error is of first order in the width of the cut element. It vanishes for equal permittivities, or when the interface is at a node.

As an example take a 20 nm barrier with relative permittivity 9.5 and P = 5.4 µC/cm² on 200 nm of GaN with 10.0 and 3.4 µC/cm², without electrons. A 2 nm element is cut in the middle. The end potentials are −0.85 V and −0.60 V, so the layered solution has

D = (φ_0 − φ_N + Σ tP/ε)/(Σ t/ε) = 3.58 µC/cm²,

with t the layer thicknesses. The fields are E_A = −2.16 MV/cm and E_B = 0.20 MV/cm, and (5) gives

δ = (2 nm)(1/4)(0.5/9.75)(−2.37 MV/cm) = −6.1 mV.

The fixed contacts divide this error like series capacitors. The part at the lower node of the cut element is the share of Σ t/ε below it, (199/10)/(20/9.5 + 200/10) = 0.90, which gives 5.5 mV. The computed largest nodal error is 5.46 mV. With averages (3) it is at rounding level.

**5. A nodal derivative that does not conserve**

An alternative is to differentiate P at the nodes and multiply by the cell width. Let p_i be nodal values, h− and h+ the widths beside node i, and s− and s+ the difference quotients there. The second-order three-point derivative is

p′_i = (h− s+ + h+ s−)/(h− + h+).

The cell width is (h− + h+)/2, so the assigned charge is −(h− s+ + h+ s−)/2. Let p step from P_A to P_B across element k. At node k, s− = 0 and s+ = (P_B − P_A)/h_k; at node k+1 the same quotient is s−, and s+ = 0. The two charges are

h_{k−1}σ/(2h_k) and h_{k+1}σ/(2h_k),

and their sum is

σ_nodal = σ(h_{k−1} + h_{k+1})/(2h_k).  (6)

The factor is one on a uniform mesh, and on any other where h_k is the mean of its neighbours. On a mesh whose widths grow by a ratio r in both directions from the interface element, it is r. Refining at fixed r leaves the relative error r − 1 unchanged, since the derivative formula assumes a smoothness that the step lacks. Equation (6) was tested against a numerical nodal derivative on 20 random meshes.

A simpler quotient, (p_{i+1} − p_{i−1})/(z_{i+1} − z_{i−1}), gives the cell charge −(p_{i+1} − p_{i−1})/2. This is the difference of face values (p_i + p_{i+1})/2 and conserves charge. Nodal data are therefore not at fault in themselves; what matters is whether the rule can be written with shared face values that equal P_A and P_B away from the interface. The three-point rule fails this condition on a general mesh: its charges do not add up to P_A − P_B, so face values that start at P_A do not end at P_B.

**6. Electrons and the convergence of Newton's method**

Place the interface at a node, so that each element has one material. The electron density is n = N_c F(η), where F is the normalised Fermi–Dirac integral of order ½, N_c the effective density of states, and η = (φ − Δ)/V_T. Here V_T = k_BT/e, Δ is the band offset in volts (zero in GaN), and the Fermi level is zero. Each half-cell uses its own Δ. With ν_i = e Σ n h/2 over the two halves of cell i, the equations become

R(φ) = Aφ + ν(φ) − b = 0.

Row i of Aφ is c_i(φ_i − φ_{i+1}) + c_{i−1}(φ_i − φ_{i−1}), with c_j = ε_j/h_j. The vector b contains the polarisation differences P_{i−1} − P_i and the end potentials.

The matrix M = A + dν/dφ has a non-negative inverse. To see this, suppose Mv ≥ 0 and v has a negative minimum, with zero values at the contacts. At the minimum all terms of row i are non-positive, so each must vanish; the neighbours then have the same value, and so on to a contact, where v = 0. This contradicts v < 0. The same argument for v and −v shows that M is invertible.

The density is also convex in φ. At zero temperature it is proportional to the positive part of the local Fermi energy to the power 3/2, which is convex; finite temperature averages shifted copies with positive weights.

A Newton step s solves Ms = −R. Convexity puts R above its tangent, so after any step R(φ + s) ≥ R(φ) + Ms = 0. The next step, −M⁻¹R, is then non-positive. A solution φ* exists, because R is the gradient of ½φ·Aφ + Σ∫ν_i dφ_i − b·φ, with each integral taken from −∞ to φ_i. This function has a minimum, since A is symmetric and positive definite and the integrals are non-negative. The tangent inequality 0 = R(φ*) ≥ R(φ) + M(φ* − φ) gives φ* ≤ φ + s, so no step passes below it. From the second step on, the iterates descend and are bounded below, and hence converge; the limit satisfies R = 0. The argument needs exact linear solves and a convex density.

**7. Discretisation error with free charge**

With electrons present, D varies within an element and nodal exactness is lost. Let ψ_i be the function that is one at node i, zero at the other nodes and linear between. Multiplying dD/dz = ρ by ψ_i and integrating by parts gives

∫ρψ_i dz = D̄_i − D̄_{i−1},

where D̄_j is the mean of D in element j. In a uniform element this mean equals ε_j(φ_j − φ_{j+1})/h_j + P_j exactly. The left side of the scheme is thus free of error; the error comes from replacing ∫ρψ_i dz by half-cell charges.

At the left end of an element of width h, expand ρ = ρ_L + ρ′t + …. Then

∫_0^h (1 − t/h)ρ dt − hρ_L/2 = h²ρ′/6 + O(h³).

At the right end, where ρ_R = ρ_L + hρ′ + …,

∫_0^h (t/h)ρ dt − hρ_R/2 = h²ρ′/3 − h²ρ′/2 + O(h³) = −h²ρ′/6 + O(h³).

Each element therefore contributes a pair of opposite charges of order h², separated by h, and a remainder of order h³. The nodal error solves a linear system with the matrix A plus a non-negative diagonal, by the mean-value theorem. In that system the field lines of a unit charge end on contacts or absorbing cells, so the flux through any element is at most one, and the response changes by at most h/ε between neighbouring nodes. The matrix is symmetric, so moving a unit charge from one node to the next likewise changes the response at any fixed node by at most h/ε. The pair thus causes an error of order h³, as does the remainder. Summed over elements, Σh_j³ is at most the total length times h_max². The nodal potential error is of second order without requiring a smooth mesh, provided ρ is smooth inside each element and the interface is at a node.

For an independent continuum solution, let u be the band edge E_c in volts, so that E = du/dz. Gauss's law for electrons becomes εE dE/du = −en(u). With the electron pressure Π(u) = e∫_u^∞ n du′, for which dΠ/du = −en, integration gives

εE²/2 − Π(u) = constant in each layer.

If E keeps one sign within each layer, as in the stack of section 8, the condition ∫du/|E| = layer thickness fixes the constant on each side. Continuity of D then fixes the interface band edge through ε_B E_B + ε_A|E_A| = σ. No mesh in z enters.

**8. A gated AlGaN/GaN stack**

The layers are those of section 4, with a polarisation step of 2.0 µC/cm², equivalent to 1.25×10¹³ electrons per cm². The band offset is 0.35 eV, the electron mass 0.2 free-electron masses and the temperature 300 K. E_c lies 1.2 eV above the Fermi level at the gate and 0.6 eV above it at the back, where a compensated layer is assumed to pin it. There is no doping in the stack.

On 431 nodes the solver gives n_s = 9.32×10¹² cm⁻² and places the GaN band edge at the interface 0.296 eV below the Fermi level. The continuum solution agrees within 0.1 meV for the band edge. On 87 nodes that error is 2.00 meV, and with twice as many elements, each old one being split nearly in half, it is 0.505 meV. The ratio 3.97 is close to the 4 expected of second order. Newton's method took 16 steps; the first raised the potential by up to 4.30 V, and a test confirmed that later steps had no rise above 10⁻⁹ V.

The barrier holds few electrons, so its field is nearly uniform:

|E| ≈ (1.2 − 0.35 + 0.296) V / 20 nm = 0.573 MV/cm.

This gives ε|E| = 0.482 µC/cm² at the gate. At the back εE = 0.025 µC/cm². Summing (1) over the cells then gives

en_s = 2.000 − 0.482 − 0.025 = 1.493 µC/cm².

The dielectric response removes the fraction (ε − ε0)/ε of each end term from the fixed bound charge:

ΣB_i = 2.000 − (8.5/9.5)(0.4818) − (9/10)(0.0247) = 1.547 µC/cm²,

with one more digit kept in the end terms.

The continuum solution gives the same total to this accuracy. The total bound charge thus differs from the fixed 2.0 µC/cm² of the polarisation step; the difference, −0.453 µC/cm², is the dielectric response.

On a mesh with r = 1.2 around the interface element, (6) turns 2.0 into 2.4 µC/cm². Inserting this sheet with all other inputs fixed raises n_s to 1.17×10¹³ cm⁻², an error of 25%. The relative error exceeds that of the sheet because the gate and back terms take up little of the added charge, while n_s is smaller than σ/e.

**9. Relation to a real transistor**

The stack represents a GaN transistor with about one quarter aluminium in the barrier, for which a sheet density of order 10¹³ cm⁻² is realistic. The material inputs here are rough typical values, not data for one wafer. Of the changes tried here, that of the polarisation step, which assumes a fully strained barrier, has the largest effect: raising the step by 10%, with the rest fixed, raises n_s by 12.6%. The gate barrier height and the barrier thickness are also uncertain inputs: lowering the gate barrier from 1.2 to 1.0 eV raises n_s by about 5%, and thinning the barrier from 20 to 18 nm lowers it by about 3%.

The other omissions sized here are smaller. Relative to the semiclassical n_s, a self-consistent Schrödinger–Poisson solution with the same mass in both layers gives −0.4% and moves the electron centroid from 2.0 to 2.1 nm below the interface; a barrier mass of 0.23 changes the first figure to −0.3%. Operation at 450 K with unchanged material inputs gives +0.5%, the rise of the permittivity through electromechanical coupling −0.7%, and a 1 nm linear grade −0.7%. A high estimate of the nonparabolic mass gives +0.8%. A strictly two-dimensional exchange estimate shifts the channel by 70 meV; multiplied by the barrier capacitance, this is +2.0%. This is a high estimate, since it ignores the thickness of the channel; local-density exchange in the Schrödinger–Poisson solution gives about +1%.

For a parabolic band, which underestimates tunnelling deep in the gap, the WKB transmission from gate to channel at the Fermi level is about 10⁻³⁰. This is not an estimate of gate leakage: it excludes thermally assisted tunnelling and emission over the barrier, which are many orders of magnitude larger at 300 K, as well as defect-assisted leakage and applied bias. The peak field, 1.71 MV/cm on the GaN side of the interface, is 0.57 of a rough 3 MV/cm breakdown field; the 0.56 in the numerical output uses the mean over the first GaN element. The peak is found without drain bias, so this ratio is not a voltage margin. The numerical output lists the remaining values.

Numbers as computed

```
Random meshes exact in rational arithmetic: 25
Barrier, buffer thickness: 20, 200 nm
Relative permittivity barrier, GaN: 9.5, 10.0
Polarisation barrier, GaN: 5.4, 3.4 uC/cm2
Band offset, Ec at gate, Ec at back: 0.35, 1.2, 0.6 eV
Electron mass: 0.2 m0; temperature: 300 K
Fixed interface sheet: 2.000 uC/cm2 = 1.248e+13 cm-2
Mesh: 431 nodes, widths 0.063 to 2.51 nm
Newton steps: 16; first rise 4.30 V
Electron sheet density, solver: 9.3215e+12 cm-2
Electron sheet density, continuum: 9.3213e+12 cm-2
Electron sheet charge magnitude: 1.4935 uC/cm2
Ec at interface, GaN side, solver: -0.29579 eV
Ec at interface, GaN side, continuum: -0.29587 eV
Ec error, coarse mesh (87 nodes): 2.0039 meV
Ec error, halved widths (173 nodes): 0.5051 meV
Error ratio on halving: 3.97
Field at gate: -0.5728 MV/cm
Field in first GaN element: 1.6749 MV/cm
Field at back: 0.0279 MV/cm
eps*|E| at gate: 0.4818 uC/cm2
eps*E at back: 0.0247 uC/cm2
Total interior bound charge, solver: 1.5467 uC/cm2
Total interior bound charge, continuum: 1.5466 uC/cm2
Dielectric-response part of it: -0.4533 uC/cm2
Nodal derivative, growth ratio 1.2: sheet 2.400 uC/cm2
Electron density with that wrong sheet: 1.1669e+13 cm-2
Cut 2 nm element, derived averages: error 8.9e-12 mV
Cut 2 nm element, thickness averages: error 5.46 mV
Changes of electron sheet density from neglected effects:
  quantum confinement: -0.40 %
  450 K instead of 300 K: +0.46 %
  polarisation step +10%: +12.57 %
  electromechanical permittivity: -0.69 %
  1 nm linear interface grading: -0.67 %
  nonparabolic mass (upper estimate): +0.77 %
  exchange, strict 2D estimate: +1.97 %
Exchange shift used: 70.0 meV
Permittivity rise from e33^2/C33: 0.229 (relative units)
Nonparabolic mass used: 0.235 m0
Quantum electron density: 9.2842e+12 cm-2
Schroedinger-Poisson outer iterations: 6
Centroid below interface, semiclassical: 2.00 nm
Centroid below interface, quantum: 2.10 nm
log10 of WKB gate transmission at Fermi level: -30.2
Peak field / rough breakdown field of 3 MV/cm: 0.56
```
